**Reflection phase, evanescent tail and Friedel interference at a potential step**

For an electron of energy $E$ below a step $V_0$, the program tests $\hbar v\,d\phi/dE=T+F=2/\kappa$. Here $\phi$ is the reflection phase, $v$ the metal velocity, $\kappa$ the barrier decay constant, $T$ the integrated tail and $F$ the smoothed interference integral in the metal, both for unit incident amplitude. It asserts the identity at four energies by solving the matching equations and integrating the wave function, and it varies $k$ and $\kappa$ separately to identify the two terms. A sine-basis diagonalization of a finite box independently asserts the tail, the interference and the level count. Further assertions cover a different barrier mass, a two-band gap, an image potential, an applied field and the sum over parallel momentum. For a 10 eV step at 7 eV the output gives $T=0.158$ nm and $F=0.068$ nm, a tail share of 70 %. The two-band MgO model raises the total length by 51 % when its conduction-band amplitude is set equal to the metal wave at the interface. Current conservation alone does not fix this condition, and other allowed choices change the figure, down to 2 % when the metal wave is set to 0.7 times that amplitude. In the planar sum, which uses the free-electron mass on both sides, the interference part is negative. With a barrier mass of 0.4 times that value the tail density is about half as large and the total is negative, so the printed planar values are not estimates for a real MgO contact.

## Program and output

```python
"""
Result under test: for a particle reflected by a potential step (E < V0),
    hbar*v * d(phi)/dE = T + F = 2/kappa
T = integral of |psi|^2 in the barrier (evanescent tail),
F = smoothed integral of |psi|^2 - 2 in the metal (Friedel interference).
The incident wave has unit amplitude, phi is the phase of the reflected
wave at the step, k the metal wave number, kappa the barrier decay constant,
v the metal velocity. Energies are in eV and lengths in nm.
eta = -(slope/value) of psi at the metal side of the interface.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh

H2M = const.hbar**2 / (2 * const.m_e) / const.e * 1e18  # hbar^2/2m, eV nm^2
HBAR_FS = const.hbar / const.e * 1e15                   # eV fs

# Rough typical values for a free-electron metal on MgO
fermi = 7.0
barrier = 3.0
step = fermi + barrier
gap = 7.8
mass_ratio = 0.4
eps_optical = 3.0
image_cutoff = 0.1
field_MV_cm = 5.0
temperature = 300.0
film = 1.0
layer_spacing = 0.21


def wave_number(E):
    return np.sqrt(E / H2M)


def decay(E):
    return np.sqrt((step - E) / H2M)


def hbar_v(E):
    return 2 * H2M * wave_number(E)


def match(k, kappa):
    """Reflection and transmission amplitudes from the matching equations."""
    matrix = np.array([[1, -1], [-1j * k, kappa]], dtype=complex)
    return np.linalg.solve(matrix, np.array([-1, -1j * k]))


def phase_change(r_plus, r_minus):
    return np.angle(r_plus / r_minus)


def formula_lengths(E):
    k, q = wave_number(E), decay(E)
    return 2 * k**2 / (q * (k**2 + q**2)), 2 * q / (k**2 + q**2)


# Direct wave-function integrals against the phase derivative
dE = 1e-4
for E in (1.0, 2.5, fermi, 9.5):
    k, q = wave_number(E), decay(E)
    r, t = match(k, q)
    tail = quad(lambda x: abs(t * np.exp(-q * x))**2, 0, 20 / q)[0]
    period = np.pi / k
    near = 1.0

    def interference(x):
        return abs(np.exp(1j * k * x) + r * np.exp(-1j * k * x))**2 - 2

    friedel = quad(interference, -near, 0, limit=200)[0]
    friedel += quad(lambda x: interference(x) * (1 + (x + near) / period),
                    -near - period, -near, limit=200)[0]
    r_up = match(wave_number(E + dE), decay(E + dE))[0]
    r_dn = match(wave_number(E - dE), decay(E - dE))[0]
    total = hbar_v(E) * phase_change(r_up, r_dn) / (2 * dE)
    assert abs(total - tail - friedel) < 1e-6
    assert abs(total - 2 / q) < 1e-6
    assert np.allclose((tail, friedel), formula_lengths(E), atol=1e-7)
    assert abs(tail / total - E / step) < 1e-5
    # Vary only the barrier decay, then only the metal wave number
    only_q = phase_change(match(k, decay(E + dE))[0],
                          match(k, decay(E - dE))[0])
    only_k = phase_change(match(wave_number(E + dE), q)[0],
                          match(wave_number(E - dE), q)[0])
    assert abs(hbar_v(E) * only_q / (2 * dE) - tail) < 1e-6
    assert abs(hbar_v(E) * only_k / (2 * dE) - friedel) < 1e-6

# Independent diagonalization: hard walls at -metal_length and +barrier_length
metal_length, barrier_length, basis = 4.0, 2.0, 1400
width = metal_length + barrier_length
fraction = metal_length / width
n = np.arange(1, basis + 1)
in_barrier = (np.eye(basis)
              - fraction * np.sinc((n[:, None] - n[None, :]) * fraction)
              + fraction * np.sinc((n[:, None] + n[None, :]) * fraction))
hamiltonian = np.diag(H2M * (n * np.pi / width)**2) + step * in_barrier
levels, vectors = eigh(hamiltonian, subset_by_value=(1.0, 9.0))
tail_probability = np.sum(vectors * (in_barrier @ vectors), axis=0)
wall_slope = np.sqrt(2 / width) * ((n * np.pi / width) @ vectors)
amplitude_sq = (wall_slope / wave_number(levels))**2
box_tail = 4 * tail_probability / amplitude_sq
box_friedel = 4 * (1 - tail_probability) / amplitude_sq - 2 * metal_length
expected_tail, expected_friedel = formula_lengths(levels)
# The sine series leaves an error of order 1e-4 nm in the wall slope test
assert np.max(abs(box_tail - expected_tail)) < 5e-4
assert np.max(abs(box_friedel - expected_friedel)) < 5e-4
box_excess = (len(levels) - 1 - metal_length
              * (wave_number(levels[-1]) - wave_number(levels[0])) / np.pi)
count_tail = quad(lambda E: formula_lengths(E)[0]
                  / (2 * np.pi * hbar_v(E)), levels[0], levels[-1])[0]
count_friedel = quad(lambda E: formula_lengths(E)[1]
                     / (2 * np.pi * hbar_v(E)), levels[0], levels[-1])[0]
assert abs(box_excess - count_tail - count_friedel) < 1e-4
assert abs(box_excess - count_tail) > 0.05


# Other barriers: each function returns eta and tail norm / |psi(0)|^2
def mgo_mass(E):
    q = np.sqrt(mass_ratio * (step - E) / H2M)
    return q / mass_ratio, 1 / (2 * q)


def two_band(E):
    above_valence = E - (step - gap)
    q = np.sqrt(mass_ratio * (step - E) * above_valence / (gap * H2M))
    coupling_sq = H2M * gap / mass_ratio
    valence_weight = coupling_sq * q**2 / above_valence**2
    eta = q * gap / (mass_ratio * above_valence)
    return eta, (1 + valence_weight) / (2 * q)


def integrated_barrier(potential):
    def solve(E):
        far = 2.0
        q = np.sqrt((potential(far) - E) / H2M)

        def slope(x, y):
            return [y[1], (potential(x) - E) / H2M * y[0], -y[0]**2]

        sol = solve_ivp(slope, (far, 0), [1, -q, 1 / (2 * q)],
                        method="DOP853", rtol=1e-10, atol=1e-10)
        psi, derivative, norm = sol.y[:, -1]
        return -derivative / psi, norm / psi**2
    return solve


image_strength = (const.e / (16 * np.pi * const.epsilon_0)
                  * 1e9 / eps_optical)
field = field_MV_cm * 0.1  # eV/nm for one electron charge
cases = {
    "MgO mass": mgo_mass,
    "two-band gap": two_band,
    "image potential": integrated_barrier(
        lambda x: step - image_strength / (x + image_cutoff)),
    "applied field": integrated_barrier(lambda x: step - field * x),
}
case_lengths = {}
for name, boundary in cases.items():
    eta, norm = boundary(fermi)
    k = wave_number(fermi)
    tail = 4 * k**2 / (k**2 + eta**2) * norm
    friedel = 2 * eta / (k**2 + eta**2)
    delta = 1e-3
    phases = [-2 * np.arctan(boundary(E)[0] / wave_number(E))
              for E in (fermi - delta, fermi + delta)]
    total = hbar_v(fermi) * (phases[1] - phases[0]) / (2 * delta)
    assert abs(total - tail - friedel) < 1e-5, name
    case_lengths[name] = (tail, friedel)

# Sum over parallel momentum, with damping exp(damping*x) in the metal
kf = wave_number(fermi)
damping = 1e-4


def planar_tail_integrand(k):
    return formula_lengths(H2M * k**2)[0] / (2 * np.pi)


def planar_friedel_integrand(log_k):
    k = np.exp(log_k)
    r = match(k, decay(H2M * k**2))[0]
    return k * np.real(np.conj(r) / (damping + 2j * k)) / np.pi


planar_tail = quad(planar_tail_integrand, 0, kf)[0]
planar_friedel = quad(planar_friedel_integrand, np.log(1e-10), np.log(kf),
                      limit=300)[0]
theta = np.arcsin(np.sqrt(fermi / step))
assert abs(planar_tail - (theta - np.sin(theta) * np.cos(theta))
           / (2 * np.pi)) < 1e-7
# The remaining error is of the order of damping divided by kappa
assert abs(planar_tail + planar_friedel - theta / np.pi + 0.25) < 1e-4
planar_dos = 1 / (2 * np.pi * H2M)

# Thermal average of the phase derivative at the Fermi energy
kT = const.k * temperature / const.e


def phase_derivative(E):
    return sum(formula_lengths(E)) / hbar_v(E)


thermal = quad(lambda u: phase_derivative(fermi + u * kT)
               / (4 * np.cosh(u / 2)**2), -30, 30)[0]
thermal_change = thermal / phase_derivative(fermi) - 1

tail, friedel = formula_lengths(fermi)
total = tail + friedel
dphi = phase_derivative(fermi)
print(f"Fermi energy above metal band bottom: {fermi:.1f} eV")
print(f"Barrier above Fermi energy: {barrier:.1f} eV; step: {step:.1f} eV")
print(f"Metal wave number k: {kf:.3f} 1/nm")
print(f"Barrier decay constant kappa: {decay(fermi):.3f} 1/nm")
print(f"hbar*v in metal: {hbar_v(fermi):.4f} eV nm")
print(f"Reflection phase: {-2*np.arctan(decay(fermi)/kf):.4f} rad")
print(f"Phase derivative: {dphi:.5f} rad/eV")
print(f"Reflection delay: {HBAR_FS*dphi:.4f} fs")
print(f"Lengths: total {total:.4f}, tail {tail:.4f}, "
      f"Friedel {friedel:.4f} nm")
print(f"Excess DOS per spin: total {dphi/(2*np.pi):.5f}, "
      f"tail {tail/(2*np.pi*hbar_v(fermi)):.5f}, "
      f"Friedel {friedel/(2*np.pi*hbar_v(fermi)):.5f} 1/eV")
for E in (2.5, fermi, 9.5):
    a, b = formula_lengths(E)
    print(f"E = {E:.1f} eV: total {a+b:.4f}, tail {a:.4f}, "
          f"Friedel {b:.4f} nm; tail share {100*a/(a+b):.1f} %")
print(f"Box: metal {metal_length:.1f} nm, barrier {barrier_length:.1f} nm, "
      f"{len(levels)} levels used")
print(f"Box first and last level: {levels[0]:.4f}, {levels[-1]:.4f} eV")
print(f"Box excess count: {box_excess:.5f} states per spin")
print(f"Integrated tail: {count_tail:.5f}; Friedel: "
      f"{count_friedel:.5f} states per spin")
print(f"Largest box error: tail {np.max(abs(box_tail-expected_tail)):.1e}, "
      f"Friedel {np.max(abs(box_friedel-expected_friedel)):.1e} nm")
print(f"Rough MgO gap: {gap:.1f} eV; mass ratio: {mass_ratio:.1f}")
print(f"Optical permittivity: {eps_optical:.1f} (relative); "
      f"image cut-off: {image_cutoff:.1f} nm")
print(f"Image lowering at interface: {image_strength/image_cutoff:.3f} eV")
print(f"Applied field: {field_MV_cm:.1f} MV/cm")
for name, (a, b) in case_lengths.items():
    print(f"{name}: total {a+b:.4f}, tail {a:.4f}, Friedel {b:.4f} nm; "
          f"total change {100*((a+b)/total-1):+.1f} %, "
          f"tail share {100*a/(a+b):.1f} %")
print(f"Temperature: {temperature:.0f} K; thermal change of phase "
      f"derivative: {100*thermal_change:+.5f} %")
q_two = np.sqrt(mass_ratio * barrier * (gap - barrier) / (gap * H2M))
print(f"Density decay length: step {1/(2*decay(fermi)):.4f}, "
      f"two-band {1/(2*q_two):.4f} nm")
print(f"Rough MgO layer spacing: {layer_spacing:.2f} nm")
print(f"Density factor across {film:.1f} nm film: step "
      f"{np.exp(-2*decay(fermi)*film):.2e}, two-band "
      f"{np.exp(-2*q_two*film):.2e} (dimensionless)")
print(f"Planar sum per spin: total {planar_tail+planar_friedel:.4f}, "
      f"tail {planar_tail:.4f}, Friedel {planar_friedel:.4f} states")
print(f"Two-dimensional DOS, both spins: {planar_dos:.4f} 1/(eV nm^2)")
print(f"Planar excess DOS: total "
      f"{planar_dos*(planar_tail+planar_friedel):.4f}, tail "
      f"{planar_dos*planar_tail:.4f}, Friedel "
      f"{planar_dos*planar_friedel:.4f} 1/(eV nm^2)")
print(f"Planar tail DOS: {planar_dos*planar_tail*1e14:.2e} 1/(eV cm^2)")
print("checks complete")
```

Running it gives:

```
Fermi energy above metal band bottom: 7.0 eV
Barrier above Fermi energy: 3.0 eV; step: 10.0 eV
Metal wave number k: 13.555 1/nm
Barrier decay constant kappa: 8.874 1/nm
hbar*v in metal: 1.0329 eV nm
Reflection phase: -1.1593 rad
Phase derivative: 0.21822 rad/eV
Reflection delay: 0.1436 fs
Lengths: total 0.2254, tail 0.1578, Friedel 0.0676 nm
Excess DOS per spin: total 0.03473, tail 0.02431, Friedel 0.01042 1/eV
E = 2.5 eV: total 0.1425, tail 0.0356, Friedel 0.1069 nm; tail share 25.0 %
E = 7.0 eV: total 0.2254, tail 0.1578, Friedel 0.0676 nm; tail share 70.0 %
E = 9.5 eV: total 0.5521, tail 0.5245, Friedel 0.0276 nm; tail share 95.0 %
Box: metal 4.0 nm, barrier 2.0 nm, 13 levels used
Box first and last level: 1.1162, 8.1665 eV
Box excess count: 0.25072 states per spin
Integrated tail: 0.11389; Friedel: 0.13683 states per spin
Largest box error: tail 2.1e-06, Friedel 8.3e-05 nm
Rough MgO gap: 7.8 eV; mass ratio: 0.4
Optical permittivity: 3.0 (relative); image cut-off: 0.1 nm
Image lowering at interface: 1.200 eV
Applied field: 5.0 MV/cm
MgO mass: total 0.2458, tail 0.1720, Friedel 0.0737 nm; total change +9.0 %, tail share 70.0 %
two-band gap: total 0.3403, tail 0.2693, Friedel 0.0710 nm; total change +51.0 %, tail share 79.1 %
image potential: total 0.2553, tail 0.1925, Friedel 0.0628 nm; total change +13.3 %, tail share 75.4 %
applied field: total 0.2272, tail 0.1598, Friedel 0.0675 nm; total change +0.8 %, tail share 70.3 %
Temperature: 300 K; thermal change of phase derivative: +0.00823 %
Density decay length: step 0.0563, two-band 0.1136 nm
Rough MgO layer spacing: 0.21 nm
Density factor across 1.0 nm film: step 1.96e-08, two-band 1.50e-04 (dimensionless)
Planar sum per spin: total 0.0655, tail 0.0848, Friedel -0.0193 states
Two-dimensional DOS, both spins: 4.1773 1/(eV nm^2)
Planar excess DOS: total 0.2736, tail 0.3543, Friedel -0.0807 1/(eV nm^2)
Planar tail DOS: 3.54e+13 1/(eV cm^2)
checks complete
```
